# Why thin silicide films break into islands below melting: test program

```python
"""Why thin silicide films agglomerate as solids.
Result under test: islands (one per grain of radius a, film thickness h) lower the
energy below that of the flat film above one value of a/h; grain-boundary grooves cut the film without a barrier
above a larger value; the cutting time by surface diffusion scales as h^4 at fixed a/h.
g_s, g_i, g_0, g_b: energies (J/m2) of silicide surface, silicide/silicon interface,
bare silicon surface and grain boundary. B: surface-diffusion coefficient (nm^4/s).
A spherical cap on a base of radius b has height b*t, with t = tan(edge angle/2).
Lengths are in nm, times in s, temperatures in K."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gamma, j0, jn_zeros

# Round model inputs in the rough regime of NiSi on silicon
g_s, g_i, g_0, g_b = 1.5, 0.7, 1.3, 0.6
h, a, T = 20.0, 150.0, 950.0
omega = 0.024                  # volume of one formula unit, nm^3
D0_cm2, Q = 10.0, 1.8          # surface diffusion prefactor (cm2/s), energy (eV)
ratio_D = 0.1                  # interface diffusivity / surface diffusivity
T_melt, anneal = 1300.0, 60.0
kB_eV = sc.k / sc.e


def bulge(t):
    """Cap volume divided by pi*b^3."""
    return t / 2 + t**3 / 6


# ---------- energy of islands ----------
w = g_s + g_i - g_0
cos1 = (g_s**2 + g_0**2 - g_i**2) / (2 * g_s * g_0)
cos2 = (g_i**2 + g_0**2 - g_s**2) / (2 * g_i * g_0)
th1, th2 = np.arccos(cos1), np.arccos(cos2)


def shape(c):
    return (1 - c)**2 * (2 + c)


K = 8 * np.pi / 3 * (g_s**3 * shape(cos1) + g_i**3 * shape(cos2))
C_lens = 1.5 * K**(1 / 3)
cosY = (g_0 - g_i) / g_s
C_flat = 3 * g_s * (np.pi * shape(cosY) / 3)**(1 / 3)


def lens_ratio(x):
    t1, t2 = np.abs(x)
    energy = np.pi * (g_s * (1 + t1**2) + g_i * (1 + t2**2) - g_0)
    return energy / (np.pi * (bulge(t1) + bulge(t2)))**(2 / 3)


def flat_ratio(t1):
    energy = np.pi * (g_s * (1 + t1**2) + g_i - g_0)
    return energy / (np.pi * bulge(t1))**(2 / 3)


options = dict(xatol=1e-9, fatol=1e-13, maxiter=4000)
best = minimize(lens_ratio, [0.5, 0.5], method="Nelder-Mead", options=options)
assert abs(best.fun / C_lens - 1) < 1e-7
assert np.allclose(np.abs(best.x), np.tan([th1 / 2, th2 / 2]), atol=1e-4)
best_flat = minimize_scalar(flat_ratio, bounds=(0.05, 5), method="bounded")
assert abs(best_flat.fun / C_flat - 1) < 1e-7


def e_film(x):
    return w + g_b / x


def e_island(x, C):
    return C * (np.pi * x**2)**(-1 / 3)


def threshold(C):
    return brentq(lambda x: e_island(x, C) - e_film(x), 0.8, 50)


x_lens, x_flat = threshold(C_lens), threshold(C_flat)
x_no_gb = np.sqrt((C_lens / w)**3 / np.pi)
assert abs(e_island(x_no_gb, best.fun) - w) < 1e-6
x = a / h
gain, gain_flat = e_film(x) - e_island(x, C_lens), e_film(x) - e_island(x, C_flat)
assert gain > gain_flat > 0
volume = np.pi * a**2 * h
pressure = (K / volume)**(1 / 3)
R1, R2 = 2 * g_s / pressure, 2 * g_i / pressure
base = R1 * np.sin(th1)
assert abs(base - R2 * np.sin(th2)) < 1e-8 * base and max(base, R2) < a

# ---------- barrier for a hole inside a grain (vertical wall; a curved wall costs less) ----------
hole = minimize_scalar(lambda r: -(2 * np.pi * r * h * g_s - np.pi * r**2 * w),
                       bounds=(0, 10 * h), method="bounded")
barrier = np.pi * h**2 * g_s**2 / w
assert abs(-hole.fun / barrier - 1) < 1e-6
barrier_eV = barrier * 1e-18 / sc.e

# ---------- static grooves ----------
phi_s, phi_i = np.arcsin(g_b / (2 * g_s)), np.arcsin(g_b / (2 * g_i))
t_s, t_i = np.tan(phi_s / 2), np.tan(phi_i / 2)
m_s, m_i = np.tan(phi_s), np.tan(phi_i)


def grain_energy(t):
    return (g_s * (1 + t[0]**2) + g_i * (1 + t[1]**2) - g_0
            + g_b * (h / a - bulge(t[0]) - bulge(t[1])))


groove = minimize(grain_energy, [0.05, 0.05], method="Nelder-Mead", options=options)
assert np.allclose(groove.x, [t_s, t_i], atol=1e-5)
x_cut = 1 / (bulge(t_s) + bulge(t_i))
x_cut_linear = 4 / (m_s + m_i)
x_cut_rigid = 1 / bulge(t_s)
assert x_lens < x_cut < x


def cut_ratio(gb):
    return 1 / sum(bulge(np.tan(np.arcsin(gb / (2 * g)) / 2)) for g in (g_s, g_i))


# Pull on the free edge: compare with the energy slope at fixed volume
pull = g_s * np.cos(phi_s) + g_i * np.cos(phi_i) - g_0


def detached(b):
    """Least energy of a detached grain with base radius b (unit h)."""
    need = x_cut**2 / b**3

    def energy(t1):
        t2 = brentq(lambda t: bulge(t) + bulge(t1) - need, 0, 3)
        return np.pi * b**2 * (g_s * (1 + t1**2) + g_i * (1 + t2**2) - g_0)
    return minimize_scalar(energy, bounds=(1e-4, 0.28), method="bounded",
                           options=dict(xatol=1e-9)).fun


db = 1e-3 * x_cut
slope_E = (detached(x_cut + db) - detached(x_cut - db)) / (2 * db)
assert abs(slope_E / (2 * np.pi * x_cut) / pull - 1) < 1e-3 and pull > 0

# ---------- kinetics ----------
roots = jn_zeros(1, 300)


def G(tau):
    return 0.25 - np.sum(2 / roots**2 * np.exp(-roots**4 * tau))


def diffusivity(temp):
    return D0_cm2 * 1e14 * np.exp(-Q / (kB_eV * temp))      # nm2/s


def B_coef(temp, g, factor=1.0):
    return factor * diffusivity(temp) * g * 1e-18 * omega**(4 / 3) / (sc.k * temp)


class Surface:
    """Finite-volume solution of nonlinear surface diffusion on one grain face."""
    def __init__(self, radius, B, slope, t_end, n=100, start=None):
        self.n, self.dr, self.slope = n, radius / n, slope
        self.faces = np.linspace(0, radius, n + 1)
        self.centres = (self.faces[1:] + self.faces[:-1]) / 2
        ring = (self.faces[1:]**2 - self.faces[:-1]**2) / 2

        def rhs(_, u):
            p = self.slopes(u)
            root = np.sqrt(1 + p**2)
            curvature = np.diff(self.faces * p / root) / ring
            flux = np.zeros(n + 1)
            flux[1:-1] = np.diff(curvature) / self.dr / root[1:-1]
            return -B * np.diff(self.faces * flux) / ring
        u0 = np.zeros(n) if start is None else start(self.centres)
        self.run = solve_ivp(rhs, (0, t_end), u0, method="LSODA", lband=2, uband=2,
                             dense_output=True, rtol=1e-7, atol=1e-9 * radius)
        assert self.run.success

    def slopes(self, u):
        p = np.zeros(self.n + 1)
        p[1:-1] = np.diff(u) / self.dr
        p[-1] = -self.slope
        return p

    def depth(self, t):
        u = self.run.sol(t)
        p = self.slopes(u)
        return -(u[-1] + p[-1] * self.dr / 2 - (p[-1] - p[-2]) * self.dr / 8)

    def area(self, t):
        p = self.slopes(self.run.sol(t))
        return trapezoid(2 * self.faces * np.sqrt(1 + p**2), self.faces) / self.faces[-1]**2


# Groove series against the solver at small slope; early law; static depth; ripple decay
small = Surface(1.0, 1.0, 0.01, 0.03)
for tau in (1e-3, 4e-3, 2e-2):
    assert abs(small.depth(tau) / 0.01 / G(tau) - 1) < 0.01
early = 1 / (np.sqrt(2) * gamma(1.25))
assert abs(G(1e-8) / (early * 1e-2) - 1) < 0.02
late = Surface(1.0, 1.0, m_i, 0.1)
assert abs(late.depth(0.1) / bulge(t_i) - 1) < 0.005
k1 = roots[0]
ripple = Surface(1.0, 1.0, 0.0, 0.006, start=lambda r: 1e-3 * j0(k1 * r))
decay = ripple.depth(0.005) / ripple.depth(0.0)
assert abs(decay / np.exp(-k1**4 * 0.005) - 1) < 0.02


def cut_time(thick, radius, temp, factor=ratio_D):
    Bs, Bi = B_coef(temp, g_s), B_coef(temp, g_i, factor)

    def gap(t):
        return thick / radius - m_s * G(Bs * t / radius**4) - m_i * G(Bi * t / radius**4)
    return brentq(gap, 1e-8 * radius**4 / Bs, radius**4 / Bi, rtol=1e-10)


def cut_time_full(thick, radius, temp, n):
    end = 3 * cut_time(thick, radius, temp)
    top = Surface(radius, B_coef(temp, g_s), m_s, end, n)
    bottom = Surface(radius, B_coef(temp, g_i, ratio_D), m_i, end, n)
    t = brentq(lambda s: thick - top.depth(s) - bottom.depth(s), 1e-3 * end, end)
    return t, top, bottom


t_lin = cut_time(h, a, T)
t_full, top, bottom = cut_time_full(h, a, T, 100)
t_double, _, _ = cut_time_full(2 * h, 2 * a, T, 80)
assert abs(t_double / t_full / 16 - 1) < 0.02
assert abs(t_full / t_lin - 1) < 0.4


def film_energy(t):
    edge = h - top.depth(t) - bottom.depth(t)
    return g_s * top.area(t) + g_i * bottom.area(t) - g_0 + g_b * edge / a


ladder = np.array([film_energy(f * t_full) for f in np.linspace(0.02, 1, 25)])
assert np.all(np.diff(ladder) < 0) and ladder[0] < e_film(x)
assert ladder[-1] > e_island(x, C_lens)


def cut_temperature(thick):
    return brentq(lambda temp: np.log(cut_time(thick, x * thick, temp) / anneal), 400, 8000)


temps = {thick: cut_temperature(thick) for thick in (10, 20, 40, 100, 200)}
assert temps[20] < T_melt < temps[200]
h_melt = brentq(lambda d: cut_temperature(d) - T_melt, 10, 200)

# ---------- neglected effects ----------
modulus, strain = 200e9, 0.005
elastic = modulus * strain**2 * h * 1e-9
D_volume = diffusivity(T) * omega**(1 / 3) * k1 / a * 1e-14

# ---------- output ----------
def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print(f"g_s, g_i, g_0, g_b: {g_s}, {g_i}, {g_0}, {g_b} J/m2")
print(f"thickness h, grain radius a: {h:.0f}, {a:.0f} nm; a/h = {x:.2f}")
print(f"anneal T {T:.0f} K; rough melting point {T_melt:.0f} K")
print(f"D0 {D0_cm2:.0f} cm2/s; Q {Q} eV; D_i/D_s {ratio_D}; omega {omega} nm3")
show("w = g_s+g_i-g_0", w, "J/m2")
print(f"island angles top, bottom: {np.degrees(th1):.1f}, {np.degrees(th2):.1f} deg")
print(f"C mobile, flat base: {C_lens:.3f}, {C_flat:.3f} J/m2")
show("flat film energy", e_film(x), "J/m2", ".3f")
show("film energy at the cut", ladder[-1], "J/m2", ".3f")
show("island energy", e_island(x, C_lens), "J/m2", ".3f")
show("gain, mobile interface", gain, "J/m2", ".3f")
show("gain, flat-based islands", gain_flat, "J/m2", ".3f")
show("gain per formula unit", gain * 1e-18 / sc.e * omega / h * 1e3, "meV")
show("kT", kB_eV * T * 1e3, "meV")
print(f"island base radius, height, depth: {base:.1f}, {R1*(1-cos1):.1f}, {R2*(1-cos2):.1f} nm")
show("fraction of area covered", (base / a)**2)
show("energy threshold a/h against flat film, mobile", x_lens, "", ".2f")
show("same without boundary energy", x_no_gb, "", ".2f")
show("energy threshold a/h against flat film, flat base", x_flat, "", ".2f")
show("hole barrier, vertical wall", barrier_eV, "eV")
show("hole barrier / kT, vertical wall", barrier_eV / (kB_eV * T))
show("critical hole radius, vertical wall", h * g_s / w, "nm")
print(f"groove angles top, bottom: {np.degrees(phi_s):.1f}, {np.degrees(phi_i):.1f} deg")
print(f"groove slopes top, bottom: {m_s:.3f}, {m_i:.3f}")
show("groove threshold a/h, full", x_cut, "", ".2f")
show("groove threshold a/h, small slope", x_cut_linear, "", ".2f")
show("thickest film cut at this a", a / x_cut, "nm", ".1f")
show("inward pull after the cut", pull, "J/m2", ".3f")
show("surface diffusivity", diffusivity(T) * 1e-14, "cm2/s")
print(f"B surface, interface: {B_coef(T, g_s):.3g}, {B_coef(T, g_i, ratio_D):.3g} nm4/s")
print(f"first root k1, k1^4: {k1:.4f}, {k1**4:.1f}")
show("early groove coefficient", early, "", ".4f")
show("cut time, small slope", t_lin, "s")
show("cut time, full equation", t_full, "s")
show("time ratio for doubled h and a", t_double / t_full, "", ".2f")
show("cut time, small slope, 15 nm film, same a", cut_time(15.0, a, T), "s")
for thick, temp in temps.items():
    show(f"small-slope T for cut in {anneal:.0f} s, h = {thick} nm, same a/h", temp, "K", ".0f")
show("h at which that small-slope T is the melting point", h_melt, "nm", ".0f")
show("cut time, small slope, 200 nm, same a/h, 950 K", cut_time(200.0, 200 * x, T) / 86400, "days")
show("neglect: immobile interface, threshold a/h", x_cut_rigid, "", ".1f")
show("neglect: D_i = D_s, cut time, small slope", cut_time(h, a, T, 1.0), "s")
show("neglect: g_b = 0.4 J/m2, threshold a/h", cut_ratio(0.4), "", ".2f")
print(f"strain, modulus assumed: {strain}, {modulus/1e9:.0f} GPa")
show("neglect: elastic energy", elastic, "J/m2")
show("neglect: volume diffusivity matching the top surface alone, thick body", D_volume, "cm2/s")
print("all tests passed")
```

Output:

```
g_s, g_i, g_0, g_b: 1.5, 0.7, 1.3, 0.6 J/m2
thickness h, grain radius a: 20, 150 nm; a/h = 7.50
anneal T 950 K; rough melting point 1300 K
D0 10 cm2/s; Q 1.8 eV; D_i/D_s 0.1; omega 0.024 nm3
w = g_s+g_i-g_0: 0.9 J/m2
island angles top, bottom: 27.8, 92.2 deg
C mobile, flat base: 2.892, 4.352 J/m2
flat film energy: 0.980 J/m2
film energy at the cut: 0.936 J/m2
island energy: 0.515 J/m2
gain, mobile interface: 0.465 J/m2
gain, flat-based islands: 0.204 J/m2
gain per formula unit: 3.48 meV
kT: 81.9 meV
island base radius, height, depth: 81.4, 20.2, 84.6 nm
fraction of area covered: 0.295
energy threshold a/h against flat film, mobile: 2.18
same without boundary energy: 3.25
energy threshold a/h against flat film, flat base: 4.97
hole barrier, vertical wall: 1.96e+04 eV
hole barrier / kT, vertical wall: 2.4e+05
critical hole radius, vertical wall: 33.3 nm
groove angles top, bottom: 11.5, 25.4 deg
groove slopes top, bottom: 0.204, 0.474
groove threshold a/h, full: 6.05
groove threshold a/h, small slope: 5.90
thickest film cut at this a: 24.8 nm
inward pull after the cut: 0.802 J/m2
surface diffusivity: 2.82e-09 cm2/s
B surface, interface: 2.24e+05, 1.04e+04 nm4/s
first root k1, k1^4: 3.8317, 215.6
early groove coefficient: 0.7801
cut time, small slope: 130 s
cut time, full equation: 165 s
time ratio for doubled h and a: 16.00
cut time, small slope, 15 nm film, same a: 20.8 s
small-slope T for cut in 60 s, h = 10 nm, same a/h: 868 K
small-slope T for cut in 60 s, h = 20 nm, same a/h: 986 K
small-slope T for cut in 60 s, h = 40 nm, same a/h: 1144 K
small-slope T for cut in 60 s, h = 100 nm, same a/h: 1456 K
small-slope T for cut in 60 s, h = 200 nm, same a/h: 1842 K
h at which that small-slope T is the melting point: 67 nm
cut time, small slope, 200 nm, same a/h, 950 K: 15.1 days
neglect: immobile interface, threshold a/h: 19.7
neglect: D_i = D_s, cut time, small slope: 16.8 s
neglect: g_b = 0.4 J/m2, threshold a/h: 9.35
strain, modulus assumed: 0.005, 200 GPa
neglect: elastic energy: 0.1 J/m2
neglect: volume diffusivity matching the top surface alone, thick body: 2.08e-11 cm2/s
all tests passed
```
